\section*{Remote scattering by random normal dipoles and by unpaired charges}

\section{Result}

Let $z$ point from the channel to the gate. A semiconductor of relative permittivity $\epsilon_s$ fills $z<0$, an interlayer $\epsilon_i$ fills $0<z<t$, a high-permittivity film $\epsilon_h$ fills $t<z<t+h$, and an ideal metal lies above. Scatterers sit at $z=t$. They are either unpaired charges $e$, with $n_c$ per area, or point dipoles $p$ normal to the plane, with $n_d$ per area. A dipole lying just inside layer $j$ is described by its potential-step area
\begin{equation}
s=\frac{p}{\epsilon_0\epsilon_j},
\end{equation}
so that a layer of such dipoles has the mean potential step $n_d s$.

\paragraph{Theorem.} Assume static, linear, laterally uniform dielectrics. At in-plane wave vector $q>0$, the channel potentials of one dipole and one charge satisfy
\begin{equation}
\left|\frac{\phi_d(q)}{\phi_c(q)}\right|=\ell\,q\coth(qh),\qquad \ell=\frac{\epsilon_0\epsilon_h s}{e}.
\label{main}
\end{equation}
The ratio is unchanged by averaging over the electron's depth and by linear screening. If all positions are independent and uniformly distributed, the ratio of scattering powers in the Born approximation is
\begin{equation}
\frac{W_d}{W_c}=\frac{n_d}{n_c}\,\ell^2q^2\coth^2(qh),
\label{power}
\end{equation}
with $s^2$ replaced by $\langle s^2\rangle$ when strengths vary independently.

The dipole therefore brings an extra factor $q$ in amplitude, and $q^2$ in power, when $qh\gg1$. For $qh\ll1$ the expansion $q\coth(qh)=1/h+q^2h/3+\dots$ shows that the factor saturates at $1/h$: the gate has already removed the long-range part of the charge's potential.

\section{Potentials in the stack}

\paragraph{Lemma 1 (jump conditions).} Write $\phi(\mathbf r,z)=\int d^2q\,e^{i\mathbf q\cdot\mathbf r}\phi(q,z)/(2\pi)^2$. Poisson's equation becomes
\begin{equation}
-(\epsilon\phi')'+\epsilon q^2\phi=\rho/\epsilon_0 .
\label{poisson}
\end{equation}
Across a point charge $e$ at the origin of the plane, $\phi$ is continuous and $\epsilon\phi'$ falls by $e/\epsilon_0$. Across a point dipole with its positive end towards the gate, $\epsilon\phi'$ is continuous and $\phi$ rises by $s$.

\emph{Proof.} Integrating \eqref{poisson} across the charge gives the first claim. For the dipole, put $-Q$ at $z_0$ and $+Q$ at $z_0+a$ in layer $j$, with $Qa=p$ fixed. Between them $\epsilon_j\phi'$ is larger by $Q/\epsilon_0$ than below, so $\phi$ rises by $Qa/(\epsilon_0\epsilon_j)=s$ as $a\to0$. The two jumps of $\epsilon\phi'$ cancel, and the term $\epsilon q^2\phi$, integrated over the gap, vanishes with $a$. $\square$

\paragraph{Proof of \eqref{main}.} Below the scatterer the solution that decays into the semiconductor is $\phi=Ae^{qz}$. Continuity of $\phi$ and $\epsilon\phi'$ at $z=0$ gives, in the interlayer,
\begin{equation}
\phi=A\left[\cosh qz+\frac{\epsilon_s}{\epsilon_i}\sinh qz\right].
\end{equation}
Hence $\phi(t^-)=AC$ and $\epsilon_i\phi'(t^-)=AqS$, where
\begin{align}
C&=\cosh qt+\frac{\epsilon_s}{\epsilon_i}\sinh qt,\\
S&=\epsilon_i\sinh qt+\epsilon_s\cosh qt .
\end{align}
Above the scatterer the potential vanishes at the metal, so $\phi\propto\sinh q(t+h-z)$ and
\begin{equation}
\epsilon_h\phi'(t^+)=-qY\phi(t^+),\qquad Y=\epsilon_h\coth qh .
\end{equation}
For a charge, $\phi(t^+)=AC$, and the jump condition reads
\begin{equation}
AqS+qYAC=\frac{e}{\epsilon_0}
\quad\Rightarrow\quad
A_c=\frac{e}{\epsilon_0q(S+YC)} .
\label{Ac}
\end{equation}
For a dipole, $\phi(t^+)=AC+s$ and $\epsilon\phi'$ is continuous:
\begin{equation}
AqS=-qY(AC+s)
\quad\Rightarrow\quad
A_d=-\frac{sY}{S+YC}.
\label{Ad}
\end{equation}
Division gives $A_d/A_c=-\epsilon_0sqY/e=-\ell q\coth qh$. The minus sign says that the dipole's negative end faces the channel. $\square$

As a test, \eqref{poisson} was solved on a grid with actual charge pairs $0.01$ nm long, placed on either side of the interface, for the permittivities and interlayer of Section 5, $h=2$ and $20$ nm, and $q=0.05$, $0.3$ and $0.8\,\mathrm{nm}^{-1}$. The largest relative deviation from \eqref{main} was $0.40\%$.

\paragraph{Remark 1 (side of the interface).} At fixed $s$ the side does not matter. At fixed $p$ it does: moving the dipole from the film into the interlayer multiplies its amplitude by $\epsilon_h/\epsilon_i$.

\paragraph{Remark 2 (uniform medium).} With equal permittivities $\epsilon$ and $h\to\infty$, one has $C=e^{qt}$, $S=\epsilon e^{qt}$ and $Y=\epsilon$. Thus $A_c=e\,e^{-qt}/(2\epsilon_0\epsilon q)$ and $|A_d|=s\,e^{-qt}/2$. The attenuation is the same; the dipole lacks the factor $1/q$.

\paragraph{Remark 3 (finite length).} For a charge at $z_0$ in the film, reciprocity makes its channel potential, as a function of $z_0$, a source-free solution that vanishes at the metal: $A_c\sinh q(t+h-z_0)/\sinh qh$. A pair with ends at $t$ and $t+\ell$ therefore has
\begin{equation}
|A_{\rm pair}/A_c|=1-\frac{\sinh q(h-\ell)}{\sinh qh},
\end{equation}
which tends to $\ell q\coth qh$ for $\ell\ll h$ and $q\ell\ll1$.

\section{Disorder, channel and screening}

\paragraph{Lemma 2 (random positions).} For $N$ scatterers in a periodic area $L^2$, with strengths independent of one another and of position, and for allowed $\mathbf q\neq0$,
\begin{align}
\Big\langle\Big|\sum_js_je^{-i\mathbf q\cdot\mathbf R_j}\Big|^2\Big\rangle
&=N\langle s^2\rangle+N(N-1)\langle s\rangle^2
\big|\langle e^{-i\mathbf q\cdot\mathbf R}\rangle\big|^2\nonumber\\
&=N\langle s^2\rangle ,
\end{align}
because a plane wave averages to zero over the area. The mean step $n_d\langle s\rangle$ belongs to $q=0$: it shifts the threshold voltage and does not scatter. At such independent positions, dipoles of random sign scatter as much as aligned ones of equal $|s|$.

If equal dipoles instead occupy $M$ lattice sites independently with probability $c$, the sum has variance $Mc(1-c)s^2$, and its mean vanishes at allowed $\mathbf q$ that are not reciprocal-lattice vectors. The power per dipole is then multiplied by $1-c$.

\paragraph{Lemma 3 (cancellation in the ratio).} Let the electron have depth density $\varrho(x)=b^3x^2e^{-bx}/2$, with $x=-z>0$ and mean depth $3/b$. Both external potentials vary as $e^{-qx}$ in the semiconductor, so both acquire the factor
\begin{equation}
P=\frac{b^3}{2}\int_0^\infty x^2e^{-(b+q)x}dx=\left(\frac b{b+q}\right)^3 .
\end{equation}
Let $U$ be the depth-averaged potential energy. The induced electron density is $-\Pi U$, and its own potential energy is $(e^2/\epsilon_0)G$ per unit density. Hence
\begin{equation}
U=U_{\rm ext}-\frac{e^2}{\epsilon_0}\Pi GU
\;\Rightarrow\;
U=\frac{U_{\rm ext}}{\varepsilon},\quad
\varepsilon=1+\frac{e^2}{\epsilon_0}\Pi G .
\end{equation}
Neither $P$ nor $\varepsilon$ depends on the scatterer, so \eqref{main} survives. With Lemma 2 and $W=n|U|^2$ this proves \eqref{power}. $\square$

The rates themselves require $G$ and $\Pi$. In the interlayer, a solution driven from below is $\phi(0)[\cosh qz-(Y_0/\epsilon_i)\sinh qz]$, where $Y_0$ is the admittance at $z=0$. Imposing $\epsilon_i\phi'=-qY\phi$ at $t$ gives
\begin{equation}
Y_0=\epsilon_i\frac{Y+\epsilon_iT}{\epsilon_i+YT},\qquad T=\tanh qt .
\end{equation}
A charge at depth $x'$ produces $e^{-q|x-x'|}+Re^{-q(x+x')}$ times $e/(2\epsilon_0\epsilon_sq)$. The condition at $z=0$ is $\epsilon_s(R-1)=-Y_0(1+R)$, so $R=(\epsilon_s-Y_0)/(\epsilon_s+Y_0)$. Averaging over both depths,
\begin{equation}
G=\frac{F+RP^2}{2\epsilon_sq},\qquad
F=\iint\varrho(x)\varrho(x')e^{-q|x-x'|}dx\,dx'.
\end{equation}
With $a=b+q$, taking twice the region $x>x'$ and integrating over $x$ first,
\begin{align}
F&=\frac{b^6}{2}\int_0^\infty x'^2e^{-2bx'}
\left(\frac{x'^2}{a}+\frac{2x'}{a^2}+\frac2{a^3}\right)dx'\nonumber\\
&=\frac{3b}{8a}+\frac{3b^2}{8a^2}+\frac{b^3}{4a^3}
=\frac{b(8b^2+9bq+3q^2)}{8(b+q)^3}.
\end{align}

For an isotropic band with spin and valley degeneracy $g$, first-order perturbation theory gives $\Pi=g\int d^2k\,(f_k-f_{k+q})/[(2\pi)^2(E_{k+q}-E_k)]$. Substituting $\mathbf k\to-\mathbf k-\mathbf q$ in the second term makes it equal to the first, as principal values:
\begin{equation}
\Pi=\frac{4gm}{\hbar^2}\,\mathrm{PV}\!\int\!\frac{d^2k}{(2\pi)^2}
\frac{f_k}{q^2+2kq\cos\theta}.
\end{equation}
The angular integral is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$ and zero for $2k>q$, as the substitution $u=\tan(\theta/2)$ shows. Setting $k=(q/2)\sin\alpha$ then leaves
\begin{equation}
\Pi=N_2\int_0^{\pi/2}\!\sin\alpha\,
f\!\left(\frac{\hbar^2q^2}{8m}\sin^2\alpha\right)d\alpha,\quad
N_2=\frac{gm}{2\pi\hbar^2}.
\end{equation}

\section{From power to mobility}

The normalised matrix element of one scatterer is $U/L^2$. Summing the golden rule over final states, with the loss of forward momentum $1-\cos\theta$, gives
\begin{align}
\frac1{\tau(k)}&=\frac{2\pi}{\hbar}\int\frac{d^2k'}{(2\pi)^2}
W(q)(1-\cos\theta)\delta(E-E')\nonumber\\
&=\frac{m}{2\pi\hbar^3}\int_0^{2\pi}W(q)(1-\cos\theta)d\theta ,
\end{align}
since $k'dk'=m\,dE'/\hbar^2$; here $q=2k\sin(\theta/2)$ and valley changes are excluded. In a weak field $\mathcal E$ along $x$, the Boltzmann equation gives $\delta f=e\mathcal E\tau v_x\,\partial f/\partial E$. The current contains $v_x^2$, whose angular average is $E/m$, while integration by parts gives $n_s=N_2\int f\,dE=N_2\int E(-\partial f/\partial E)dE$. Therefore
\begin{equation}
\mu=\frac em\,
\frac{\int E\,\tau\,(-\partial f/\partial E)\,dE}{\int E\,(-\partial f/\partial E)\,dE}.
\end{equation}

\paragraph{Remark 4 (a closed case).} Take Remark 2 without screening, with $kt\ll1$ and $k\ll b$. For charges $|U|=e^2/(2\epsilon_0\epsilon q)$, and $\int(1-\cos\theta)q^{-2}d\theta=\pi/k^2$. For dipoles $|U|=es/2$, and the integral of $1-\cos\theta$ is $2\pi$. Thus
\begin{equation}
\frac{\tau_c}{\tau_d}=\frac{n_d}{n_c}\left(\frac{\epsilon_0\epsilon s}{e}\right)^22k^2 .
\end{equation}
The charge rate falls as $k^{-2}$, while the dipole rate is independent of $k$.

\paragraph{Proposition (gate distance).} At fixed $t$, $b$, $n_s$ and temperature, bringing the ideal gate nearer weakens screened charge scattering and strengthens screened dipole scattering at every $q>0$.

\emph{Proof.} A smaller $h$ raises $Y$. In \eqref{Ad}, $Y/(S+YC)$ has derivative $S/(S+YC)^2>0$. Also $Y_0$ rises with $Y$, so $R$, $G$ and $\varepsilon$ fall. Hence $|U_d|$ rises.

For charges, $1/|U_c|$ is proportional to $(S+YC)(1+e^2\Pi G/\epsilon_0)$. The first term of this product rises with $Y$. For the second, use
\begin{equation}
S+YC=\frac{\cosh qt}{\epsilon_i}(\epsilon_i+YT)(\epsilon_s+Y_0),
\end{equation}
\begin{equation}
(\epsilon_s+Y_0)G=\frac{\epsilon_s(F+P^2)+Y_0(F-P^2)}{2\epsilon_sq}.
\end{equation}
Since $|x-x'|\le x+x'$, one has $F\ge P^2$, so this term does not fall either. Hence $|U_c|$ falls. $\square$

\section{A silicon channel under SiO$_2$ and HfO$_2$}

The parameters are rough typical values: $\epsilon_s,\epsilon_i,\epsilon_h=11.7,3.9,20$, $t=1$ nm, $h=2$ nm, $300$ K, $m=0.19m_0$, $g=4$, mean depth $1.5$ nm and $n_s=5\times10^{12}\,\mathrm{cm^{-2}}$. Dipoles with $n_d=10^{14}\,\mathrm{cm^{-2}}$ and a mean step of $0.3$ V have $s=0.3\,\mathrm{V\,nm^2}$ and $\ell=0.332$ nm. They are compared with $n_c=5\times10^{12}\,\mathrm{cm^{-2}}$ charges.

At $q=0.5\,\mathrm{nm^{-1}}$, $q\coth qh=0.657\,\mathrm{nm^{-1}}$, and the amplitude ratio is $0.332\times0.657=0.218$. The screened charge element, $0.1006\,\mathrm{eV\,nm^2}$, thus becomes $0.0219\,\mathrm{eV\,nm^2}$ for a dipole. With $n_d/n_c=20$, the power ratio is $20\times0.218^2=0.95$; at $q=1\,\mathrm{nm^{-1}}$ it is $2.4$.

The local exponent of \eqref{power} follows by differentiation:
\begin{equation}
\frac{d\ln(W_d/W_c)}{d\ln q}=2-\frac{4qh}{\sinh2qh}.
\end{equation}
It is $0.20$, $0.90$ and $1.71$ at $q=0.2$, $0.5$ and $1\,\mathrm{nm^{-1}}$. The full $q^2$ law is not reached in this stack at these wave vectors.

The mobilities limited by each mechanism alone, with scatterer densities and mean depth held fixed, are as follows; the other settings are those above unless named.

\begin{center}
\begin{tabular}{lccc}
case & $\mu_c$ & $\mu_d$ & $\mu_c/\mu_d$\\
 & \multicolumn{2}{c}{($10^3\,\mathrm{cm^2/Vs}$)} & \\
base & 29 & 18 & 1.63\\
$n_s=10^{12}\,\mathrm{cm^{-2}}$ & 9.2 & 7.2 & 1.27\\
$n_s=10^{13}\,\mathrm{cm^{-2}}$ & 60 & 33 & 1.80\\
$t=2$ nm & 132 & 106 & 1.24\\
$h=50$ nm & 18.5 & 19.2 & 0.97
\end{tabular}
\end{center}

In the base case the dipoles act like $1.63\times5\times10^{12}=8.1\times10^{12}\,\mathrm{cm^{-2}}$ unpaired charges. The entries depend on the shape assumed for $\varrho$: a triangular-well (Airy) density of the same mean depth gives $34$, $22$ and $1.57$ in the base case, so the mobilities move by about $20\%$ and their ratio by $3\%$. The last row shows the Proposition at work. From $n_s=10^{12}$ to $10^{13}\,\mathrm{cm^{-2}}$, the ratio $\mu_c/\mu_d$ grows by a factor of $1.41$ for $h=2$ nm and by a factor of $1.96$ for $h=50$ nm, where the extra factor is closer to $q$. These factors isolate the effect of carrier density at fixed depth. In a real channel the electrons move closer to the interface as $n_s$ rises: at $10^{13}\,\mathrm{cm^{-2}}$ a triangular-well estimate gives a mean depth below $1.5$ nm even without depletion charge, so the factors would differ. The trends with $n_s$ and $t$ fit a shift of the important $q$, upwards with carrier density and downwards with interlayer thickness; this reading was not tested separately.

At a fixed mean step $V=n_ds$, the scattering power varies as $n_ds^2=V^2/n_d$. Fewer, stronger dipoles are therefore worse: at $10^{13}\,\mathrm{cm^{-2}}$ the same $0.3$ V would give $\mu_d\approx1.8\times10^3\,\mathrm{cm^2/Vs}$ for point dipoles in the Born approximation. A pair of charges $\pm e$ this strong would have to be $3.3$ nm long in HfO$_2$, more than the film thickness, but only $0.65$ nm in SiO$_2$; the estimate therefore does not apply to such pairs in the film. In SiO$_2$ the pair is not point-like either: with its upper end at the interface it gives about $1.4\times10^3\,\mathrm{cm^2/Vs}$. The strength $m|U_d|/\hbar^2$ at $q=0.5\,\mathrm{nm^{-1}}$ would then rise from $0.055$ to $0.55$; for the unpaired charges it is $0.25$. Corrections beyond the Born approximation were not computed for either.

Room-temperature silicon inversion layers have total mobilities of roughly a few hundred $\mathrm{cm^2/Vs}$, far below the base values, which omit phonons, roughness and all other scatterers. Real devices also break several assumptions. A gate-metal screening length of roughly $0.05$ nm, in a metal of background permittivity $1$, lowers $\mu_c$ by $20\%$ and raises $\mu_d$ by $4\%$; with a background permittivity of $3$ the changes are only $9\%$ and $1.5\%$. Random filling of roughly $7\times10^{14}$ sites per $\mathrm{cm^2}$ with equal, aligned dipoles multiplies the dipole power by $0.857$ and so raises $\mu_d$ by $17\%$. If the dipoles were pairs of length $\ell$ in HfO$_2$, their amplitude at $q=0.5\,\mathrm{nm^{-1}}$ would be $0.941$ of the point value. The reduction is stronger at the larger $q$ that dominate dipole scattering, and $\mu_d$ would rise by nearly $30\%$. The one-subband assumption is also crude: a triangular-well estimate puts $32\%$ of the electrons in higher subbands, most of them in valleys with anisotropic in-plane mass. A self-consistent Hartree well at the same surface field puts about $44\%$ there. The resulting change of mobility was not computed. With $\tau=m\mu/e$ the mean transport time of either mechanism alone, $\hbar/\tau$ is about $1\%$ of $kT$; averaging the rate rather than the time over $-\partial f/\partial E$ gives about $3\%$. The level broadening follows from the total scattering rate, in which small-angle collisions count fully, and is larger: $\hbar$ times that rate, averaged in the same way, is about $6\%$ of $kT$ for the charges and $5\%$ for the dipoles. At a total mobility of $300\,\mathrm{cm^2/Vs}$, $\hbar/\tau$ itself would be about $0.8\,kT$, so the assumption of sharp levels is doubtful in a real channel at room temperature. Without unpaired charges, the laterally averaged oxide fields, $2.6$ MV/cm in SiO$_2$ and $0.5$ MV/cm in HfO$_2$, lie below rough breakdown values of $10$ and $4$ MV/cm. A flat-barrier estimate of the tunnelling escape rate gives about $4\times10^3\,\mathrm{s^{-1}}$. The electron's level energy, the oxide fields and a dipole step with its positive end towards the gate all lower the barrier and raise this rate, but even a rate a thousand times larger would be negligible beside scattering on a picosecond scale. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
SiO2, HfO2 thickness: 1.0, 2.0 nm; T = 300 K
in-plane mass 0.19 m0; mean depth 1.5 nm; b = 2.00 1/nm
electron density: 5.0e+12 cm^-2
chemical potential: 22.4 meV; kT = 25.85 meV
dipole density: 1.0e+14 cm^-2; mean step 0.3 V
charge density: 5.0e+12 cm^-2
step area per dipole: 0.300 V nm^2
charge separation if in HfO2: 0.332 nm; in SiO2: 0.0647 nm
largest error of dipole/charge ratio, Poisson test: 0.40 %
sampled power, free positions: 1.243 (mean square 1.25)
sampled power per site, 30 % filled: 0.211
q (1/nm), q coth(qh) (1/nm), U_charge, U_dipole (eV nm^2), eps(q), exponent
  0.05  0.502  0.1790  0.02977  7.73  0.013
  0.20  0.526  0.1607  0.02805  4.31  0.198
  0.50  0.657  0.1006  0.02191  2.14  0.897
  1.00  1.037  0.0333  0.01145  1.26  1.707
case: mobility charges, dipoles (cm^2/Vs), rate ratio dipole/charge
  base: 29382, 18044, 1.628
  n_s=1e12 cm^-2: 9153, 7190, 1.273
  n_s=1e13 cm^-2: 60237, 33446, 1.801
  SiO2 2 nm: 131591, 106474, 1.236
  HfO2 50 nm: 18521, 19150, 0.967
  HfO2 50 nm, n_s=1e12: 4487, 7914, 0.567
  HfO2 50 nm, n_s=1e13: 39131, 35132, 1.114
  gate screening length 0.05 nm: 23503, 18694, 1.257
growth of rate ratio, n_s 1e12 to 1e13: 1.41 (2 nm HfO2)
same growth with 50 nm HfO2: 1.96
charge density equal in effect to the dipoles: 8.14e+12 cm^-2
average channel field: 0.47 MV/cm
gap to next level, same valleys: 79 meV
gap to other valleys: 72 meV
electrons outside lowest subband: 32 %
of all electrons, in anisotropic valleys: 27 %
finite/point dipole amplitude in HfO2, q=0.5/nm: 0.941
site-exclusion power factor, 7e+14 sites/cm^2: 0.857
charge: mean tau 3.174 ps; hbar/(tau kT) = 0.008
charge: Born strength m|U|/hbar^2 at q=0.5/nm: 0.251
dipole: mean tau 1.949 ps; hbar/(tau kT) = 0.013
dipole: Born strength m|U|/hbar^2 at q=0.5/nm: 0.055
field in SiO2: 2.6 MV/cm (breakdown roughly 10)
field in HfO2: 0.50 MV/cm (breakdown roughly 4)
barrier (eV), mass (m0): SiO2 3.1, 0.5; HfO2 1.5, 0.15 (rough)
tunnelling factor: 1.7e-10; escape rate 3.9e+03 1/s
\end{verbatim}
